# A trapped elementary charge seen from 20 nm above a metal: a program that tests the result

```python
# Result under test: a charge e at height d above a grounded plane in vacuum
# gives, at height z directly overhead, V = K*(1/(z-d) - 1/(z+d)),
# where K = e/(4 pi eps0) in V nm. Lengths are in nm, potentials in V.
# rho is the lateral distance from the axis through the charge.
# Also tested: formulas that size the effects left out of this model.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
d, z = 2.0, 20.0
disc_radius = 20.0
film_eps = 4.0
trap_depth = 4.0          # eV below the vacuum level
attempt_rate = 1e13       # 1/s, assumed
temperature = 300.0       # K
plane_shift = 0.1         # nm, uncertainty of the effective image plane


def potential(rho, height, charge_height=d):
    return K * (1 / np.hypot(rho, height - charge_height)
                - 1 / np.hypot(rho, height + charge_height))


def grid_potential(radius, top, eps=1.0, h=0.5):
    """Finite-volume Poisson solution in a grounded cylinder, no images."""
    nr, nz = int(round(radius / h)), int(round(top / h)) - 1
    i = np.arange(nr)
    area = 2 * np.pi * i * h**2
    area[0] = np.pi * h**2 / 4
    side = 2 * np.pi * (i + 0.5) * h
    radial = diags([-side[:-1], side + np.r_[0.0, side[:-1]], -side[:-1]],
                   [-1, 0, 1])
    face_height = (np.arange(nz + 1) + 0.5) * h
    face_eps = np.where(face_height < d, eps, 1.0)
    node_eps = (face_eps[:-1] + face_eps[1:]) / 2
    vertical = diags([-face_eps[1:-1], face_eps[:-1] + face_eps[1:],
                      -face_eps[1:-1]], [-1, 0, 1])
    matrix = kron(diags(node_eps), radial) + kron(vertical, diags(area / h))
    source = np.zeros(nr * nz)
    source[(int(round(d / h)) - 1) * nr] = 4 * np.pi * K
    solution = spsolve(matrix.tocsc(), source).reshape(nz, nr)
    return lambda rho, height: solution[int(round(height / h)) - 1,
                                        int(round(rho / h))]


# Main result and lateral profile against the grid solution.
# Tolerances cover the finite grounded box (about (distance/120)^3) and grid.
overhead = potential(0, z)
open_grid = grid_potential(120, 120)
grid_overhead = open_grid(0, z)
assert abs(grid_overhead / overhead - 1) < 0.015
assert abs(open_grid(20, z) / potential(20, z) - 1) < 0.025

# Induced charge density per e, from the field at the plane.
def induced(rho):
    return -d / (2 * np.pi * (rho**2 + d**2)**1.5)


step = 1e-4
for rho in (0.0, 1.5, 6.0):
    field = -(potential(rho, step) - potential(rho, 0.0)) / step
    assert abs(field / (4 * np.pi * K) / induced(rho) - 1) < 1e-5
total_induced = quad(lambda r: 2 * np.pi * r * induced(r), 0, np.inf)[0]
assert abs(total_induced + 1) < 1e-7
screening = K * quad(lambda r: 2 * np.pi * r * induced(r) / np.hypot(r, z),
                     0, np.inf)[0]
bare = K / (z - d)
assert abs(bare + screening - overhead) < 1e-7

# Dipole estimate and lateral half-width.
dipole = 2 * K * d / z**2
assert abs(grid_overhead / dipole - 1) < 0.025
half_radius = brentq(lambda r: potential(r, z) - overhead / 2, 1, 60)
half_radius_dipole = z * np.sqrt(2**(2 / 3) - 1)
assert abs(half_radius / half_radius_dipole - 1) < 0.02

# A grounded plate above the observation point: infinite image series.
def between_plates(top):
    n = np.arange(-2000, 2001)
    return K * np.sum(1 / abs(z - 2 * n * top - d)
                      - 1 / abs(z - 2 * n * top + d))


plates = {top: between_plates(top) for top in (40.0, 25.0)}
for top, value in plates.items():
    assert abs(grid_potential(120, top)(0, z) / value - 1) < 0.02

# Average of the undisturbed potential over a disc.
def disc_part(gap):
    return np.hypot(disc_radius, gap) - gap


disc_mean = 2 * K / disc_radius**2 * (disc_part(z - d) - disc_part(z + d))
disc_numeric = quad(lambda r: 2 * r * potential(r, z) / disc_radius**2,
                    0, disc_radius)[0]
assert abs(disc_mean / disc_numeric - 1) < 1e-8

# Dielectric film below the charge: sum over lateral wave numbers.
def film_potential(eps):
    return K * quad(lambda k: 2 * np.exp(-k * (z - d))
                    / (1 + eps / np.tanh(k * d)), 0, 3, epsabs=1e-12)[0]


film = film_potential(film_eps)
assert abs(film_potential(1.0) / overhead - 1) < 1e-7
assert abs(grid_potential(120, 120, film_eps)(0, z) / film - 1) < 0.025

# Uncertain image plane, and the field at the metal below the charge.
shift_up = potential(0, z + plane_shift, d + plane_shift)
shift_down = potential(0, z - plane_shift, d - plane_shift)
surface_field = 2 * K / d**2
numeric_field = (potential(0, step) - potential(0, 0.0)) / step
assert abs(numeric_field / surface_field - 1) < 1e-5

# Tunnelling of a trapped electron into empty states of the metal.
wave_factor = 2 * const.m_e * const.e / const.hbar**2 * 1e-18  # 1/(eV nm^2)


def barrier(x, lowering):
    return trap_depth - lowering * K / (4 * x)


def exponent(distance, lowering):
    start = lowering * K / (4 * trap_depth)
    return 2 * quad(lambda x: np.sqrt(wave_factor
                    * max(barrier(x, lowering), 0.0)), start, distance)[0]


def log_transmission(distance, lowering):
    """Direct Schroedinger integration; 5 eV kinetic energy on both sides."""
    start = max(lowering * K / (4 * trap_depth), 1e-6)
    k = np.sqrt(wave_factor * 5.0)
    run = solve_ivp(lambda x, y: [y[1], wave_factor * barrier(x, lowering)
                                  * y[0]],
                    (start, distance), np.array([1.0 + 0j, -1j * k]),
                    rtol=1e-9, atol=1e-10)
    psi, slope = run.y[:, -1]
    return -2 * np.log(abs((psi - slope / (1j * k)) / 2))


for lowering in (0, 1):
    direct = log_transmission(1.5, lowering) - log_transmission(d, lowering)
    wkb = exponent(d, lowering) - exponent(1.5, lowering)
    assert abs(direct - wkb) < 0.05
exponent_flat, exponent_image = exponent(d, 0), exponent(d, 1)
life_flat = np.exp(exponent_flat) / attempt_rate
life_image = np.exp(exponent_image) / attempt_rate
thermal_ratio = barrier(d, 1) * const.e / (const.k * temperature)

print(f"Charge height d: {d:.1f} nm")
print(f"Observation height z: {z:.1f} nm")
print(f"K = e/(4 pi eps0): {K:.5f} V nm")
print(f"Distance to charge: {z - d:.1f} nm")
print(f"Distance to image: {z + d:.1f} nm")
print(f"Bare charge contribution: {1e3 * bare:.2f} mV")
print(f"Induced charge contribution: {1e3 * screening:.2f} mV")
print(f"Overhead potential: {1e3 * overhead:.2f} mV")
print(f"Overhead potential in volts: {overhead:.5f} V")
print(f"Grid solution of Poisson equation: {1e3 * grid_overhead:.2f} mV")
print(f"Total induced charge: {total_induced:.5f} e")
print(f"Dipole estimate: {1e3 * dipole:.2f} mV")
print(f"Exact/dipole ratio: {overhead / dipole:.4f}")
print(f"Potential at height {2*z:.0f} nm: {1e3*potential(0, 2*z):.2f} mV")
print(f"Potential at z, 20 nm sideways: {1e3*potential(20, z):.2f} mV")
print(f"Half-maximum radius, exact: {half_radius:.2f} nm")
print(f"Half-maximum radius, dipole: {half_radius_dipole:.2f} nm")
print(f"Full width at half maximum: {2 * half_radius:.1f} nm")
for top, value in plates.items():
    print(f"With grounded plate at {top:.0f} nm: {1e3 * value:.2f} mV")
print(f"Averaging disc radius: {disc_radius:.1f} nm")
print(f"Disc-averaged potential: {1e3 * disc_mean:.2f} mV")
print(f"Film relative permittivity: {film_eps:.1f} (dimensionless)")
print(f"Potential with film below charge: {1e3 * film:.2f} mV")
print(f"Image-plane shift considered: {plane_shift:.1f} nm")
print(f"Potential, plane lowered: {1e3 * shift_up:.2f} mV")
print(f"Potential, plane raised: {1e3 * shift_down:.2f} mV")
print(f"Field at metal below charge: {10 * surface_field:.2f} MV/cm")
print(f"Trap depth below vacuum: {trap_depth:.1f} eV")
print(f"Assumed attempt rate: {attempt_rate:.0e} 1/s")
print(f"Tunnel exponent, flat barrier: {exponent_flat:.1f} (dimensionless)")
print(f"Tunnel exponent, image-lowered: {exponent_image:.1f} (dimensionless)")
print(f"Rough lifetime, flat barrier: {life_flat:.0e} s")
print(f"Rough lifetime, image-lowered: {life_image:.0e} s")
print(f"Temperature: {temperature:.0f} K")
print(f"Barrier at trap / kT: {thermal_ratio:.0f} (dimensionless)")
print("ALL CHECKS PASSED")
```

Printed output:

```
Charge height d: 2.0 nm
Observation height z: 20.0 nm
K = e/(4 pi eps0): 1.43996 V nm
Distance to charge: 18.0 nm
Distance to image: 22.0 nm
Bare charge contribution: 80.00 mV
Induced charge contribution: -65.45 mV
Overhead potential: 14.55 mV
Overhead potential in volts: 0.01455 V
Grid solution of Poisson equation: 14.50 mV
Total induced charge: -1.00000 e
Dipole estimate: 14.40 mV
Exact/dipole ratio: 1.0101
Potential at height 40 nm: 3.61 mV
Potential at z, 20 nm sideways: 5.08 mV
Half-maximum radius, exact: 15.20 nm
Half-maximum radius, dipole: 15.33 nm
Full width at half maximum: 30.4 nm
With grounded plate at 40 nm: 13.33 mV
With grounded plate at 25 nm: 8.50 mV
Averaging disc radius: 20.0 nm
Disc-averaged potential: 8.46 mV
Film relative permittivity: 4.0 (dimensionless)
Potential with film below charge: 4.13 mV
Image-plane shift considered: 0.1 nm
Potential, plane lowered: 15.13 mV
Potential, plane raised: 13.94 mV
Field at metal below charge: 7.20 MV/cm
Trap depth below vacuum: 4.0 eV
Assumed attempt rate: 1e+13 1/s
Tunnel exponent, flat barrier: 41.0 (dimensionless)
Tunnel exponent, image-lowered: 35.9 (dimensionless)
Rough lifetime, flat barrier: 6e+04 s
Rough lifetime, image-lowered: 4e+02 s
Temperature: 300 K
Barrier at trap / kT: 148 (dimensionless)
ALL CHECKS PASSED
```
